\section*{Localisation of Wannier functions in Chern bands}

\subsection*{Premises and conventions}

A Wannier set describes one energy band of a two-dimensional crystal by a single orbital repeated in every cell. We derive how the Chern number $C$ of the band limits the decay of that orbital with distance. There are three premises.

\begin{enumerate}
\item Independent electrons move on an infinite lattice with primitive vectors $\mathbf a_1,\mathbf a_2$, ordered counterclockwise, and cell area $A_c$. The Brillouin zone is a torus of area $A_{\rm BZ}=(2\pi)^2/A_c$.
\item Each cell holds finitely many orthonormal orbitals, and hopping has finite range. With Bloch phases attached to the cell origins $\mathbf R$, the Hamiltonian matrix $H(\mathbf k)$ is periodic and analytic in $\mathbf k$.
\item The band is nondegenerate and separated from all others at every $\mathbf k$. Its projector $P(\mathbf k)$, a contour integral of the resolvent of $H$, is then periodic and analytic too.
\end{enumerate}

A state in the band has amplitudes $w(\mathbf R)$, a column vector with one entry per orbital. Its Fourier pair is
\begin{equation}
w(\mathbf R)=\int\frac{d^2k}{A_{\rm BZ}}\,e^{i\mathbf k\cdot\mathbf R}u(\mathbf k),\qquad
u(\mathbf k)=\sum_{\mathbf R}e^{-i\mathbf k\cdot\mathbf R}w(\mathbf R),
\label{eq:pair}
\end{equation}
with $Pu=u$. By Parseval's theorem, its overlap with a copy shifted by a lattice vector $\mathbf R'$ is
\begin{equation}
\sum_{\mathbf R}w^\dagger(\mathbf R)\,w(\mathbf R+\mathbf R')
=\int\frac{d^2k}{A_{\rm BZ}}\,e^{i\mathbf k\cdot\mathbf R'}|u(\mathbf k)|^2 .
\end{equation}
The copies are therefore orthonormal if and only if $|u|=1$ almost everywhere. The remaining freedom is the phase of $u(\mathbf k)$, called the gauge, which need not be continuous. Each gauge gives one Wannier function $w$, whose localisation we measure by the moments
\begin{equation}
\langle R^{2s}\rangle=\sum_{\mathbf R}R^{2s}\,|w(\mathbf R)|^2,\qquad R=|\mathbf R|,\quad s>0 .
\end{equation}
Offsets of the orbitals within a cell change distances by a bounded amount, so they do not affect which moments are finite.

The Berry curvature and the Chern number are defined through $P$ and hence do not depend on the gauge:
\begin{equation}
\Omega=i\,\mathrm{tr}\bigl(P\,[\partial_xP,\partial_yP]\bigr),\qquad
C=\frac{1}{2\pi}\int\Omega\,d^2k ,
\label{eq:chern}
\end{equation}
where $\partial_x=\partial/\partial k_x$ and $\partial_y=\partial/\partial k_y$.

\subsection*{Step 1: the curvature in terms of the Bloch vector}

Define the Berry connection $\mathcal A_j=i\,u^\dagger\partial_ju$, which is real because $u^\dagger u=1$. Differentiating $P=uu^\dagger$ gives $(\partial_jP)u=(1-P)\,\partial_ju$, and therefore
\begin{equation}
\mathrm{tr}\bigl(P\,\partial_xP\,\partial_yP\bigr)
=\partial_xu^\dagger(1-P)\,\partial_yu
=\partial_xu^\dagger\,\partial_yu-\mathcal A_x\mathcal A_y .
\end{equation}
The last term is symmetric in $x$ and $y$ and drops out of the commutator, leaving
\begin{equation}
\Omega=-2\,\mathrm{Im}\bigl(\partial_xu^\dagger\,\partial_yu\bigr).
\label{eq:curv}
\end{equation}
This step uses first derivatives and the product rule. Where $u$ is smooth, the result can also be written $\Omega=\partial_x\mathcal A_y-\partial_y\mathcal A_x$.

\subsection*{Step 2: a finite second moment requires $C=0$}

Suppose that $\langle R^2\rangle$ is finite in some gauge. The series in \eqref{eq:pair}, differentiated term by term, then converges in the mean square, so $u$ has square-integrable derivatives in the weak sense. Since $u$ is also bounded, the product rule holds for $uu^\dagger$, and \eqref{eq:curv} is valid almost everywhere. No continuity of $u$ has been assumed.

A derivative $\partial_j$ multiplies each Fourier coefficient by $-iR_j$, so Parseval's theorem gives
\begin{equation}
\int\frac{d^2k}{A_{\rm BZ}}\,\partial_iu^\dagger\,\partial_ju
=\sum_{\mathbf R}R_iR_j\,|w(\mathbf R)|^2 .
\label{eq:parseval}
\end{equation}
The right side is real. Taking $i=x$, $j=y$ and inserting \eqref{eq:curv} into \eqref{eq:chern}, we find
\begin{equation}
C=-\frac{A_{\rm BZ}}{\pi}\,\mathrm{Im}\sum_{\mathbf R}R_xR_y\,|w(\mathbf R)|^2=0 .
\end{equation}

Thus $C\neq0$ makes $\langle R^2\rangle$ infinite in every gauge, and with it every moment with $s>1$. It also excludes any bound $|w|\le\text{const}\times R^{-2-\eta}$ with $\eta>0$, because that bound would make $\langle R^2\rangle$ converge like $\int^\infty R^{-1-2\eta}\,dR$.

\subsection*{Step 3: $C=0$ allows exponential decay}

We construct a gauge in the coordinates $k_j=\mathbf k\cdot\mathbf a_j$ ($j=1,2$), each of period $2\pi$, by parallel transport:
\begin{equation}
\partial_ju=G_ju,\qquad G_j=[\partial_jP,P].
\end{equation}
The matrix $G_j$ is anti-Hermitian, so transport preserves $|u|$. From $P^2=P$ follow $P(\partial_jP)P=0$ and $\partial_jP=[G_j,P]$. The second identity keeps $u$ in the band, and the first then gives $\mathcal A_j=0$ along the path.

Transport a unit band vector from $\mathbf k=0$ along $k_1$. After one period it returns multiplied by a phase $e^{i\beta}$, and multiplying it by $e^{-i\beta k_1/2\pi}$ makes it periodic in $k_1$. Next transport each of these vectors along $k_2$. A linear differential equation with analytic coefficients and analytic initial data has an analytic solution, and here that solution obeys
\begin{equation}
u(k_1,k_2+2\pi)=e^{i\theta(k_1)}\,u(k_1,k_2)
\end{equation}
with $\theta$ real and analytic and $e^{i\theta}$ periodic.

In this gauge $\mathcal A_2=0$, so the curvature in these coordinates is $-\partial_2\mathcal A_1$. Also $\mathcal A_1(k_1,2\pi)=\mathcal A_1(k_1,0)-\theta'(k_1)$. Integration over the zone gives
\begin{equation}
2\pi C=\int_0^{2\pi}\theta'(k_1)\,dk_1=\theta(2\pi)-\theta(0),
\end{equation}
which shows that $C$ is an integer.

If $C=0$, then $\theta$ itself is periodic, and $e^{-i\theta(k_1)k_2/2\pi}u$ is analytic and periodic in both coordinates. An analytic function on a torus extends to a complex strip $|\mathrm{Im}\,\mathbf k|\le\kappa$ for some $\kappa>0$. Shifting the integration in \eqref{eq:pair} by $i\kappa\mathbf R/R$, as Cauchy's theorem permits, yields
\begin{equation}
|w(\mathbf R)|\le\text{const}\times e^{-\kappa R}.
\label{eq:exp}
\end{equation}
All moments of this Wannier function are finite.

\subsection*{Step 4: $C\neq0$ forces phase vortices}

To find what decay a Chern band does allow, project a fixed trial vector $g$ onto the band and normalise:
\begin{equation}
u=\frac{Pg}{|Pg|}=v\,\frac{f}{|f|},\qquad f=v^\dagger g .
\label{eq:proj}
\end{equation}
Here $v(\mathbf k)$ is any locally analytic unit band vector. This gauge is periodic, and it is analytic wherever $f\neq0$.

Varying $g$ can change $f$ by any complex number. By the parametric transversality theorem, almost every $g$ therefore gives nondegenerate zeros, which are finite in number on the torus. Choose such a $g$. Near a zero $\mathbf k_n$, with $\mathbf q=\mathbf k-\mathbf k_n$,
\begin{equation}
f=p_x+ip_y+O(q^2),\qquad \mathbf p=L_n\mathbf q,
\end{equation}
where $L_n$ is a real invertible matrix. The phase of $f$ turns by $2\pi m_n$ on a counterclockwise loop around $\mathbf k_n$, with $m_n=\mathrm{sgn}\det L_n$. Such a point is a vortex.

Remove a small disc around each vortex and apply Stokes' theorem to the rest of the torus. Near a vortex $\boldsymbol{\mathcal A}=i\,v^\dagger\nabla v-\nabla\arg f$, and the first term contributes nothing as the disc shrinks. Hence
\begin{equation}
2\pi C=-\sum_n\oint_n\boldsymbol{\mathcal A}\cdot d\mathbf k=2\pi\sum_nm_n ,
\label{eq:wind}
\end{equation}
with each loop counterclockwise. A band with $C\neq0$ has at least one vortex in this gauge.

\subsection*{Step 5: a vortex gives an inverse-square tail}

Let $\varphi_{\mathbf p}$ be the polar angle of $\mathbf p$. Near a vortex, $u$ equals $v(\mathbf k_n)\,e^{i\varphi_{\mathbf p}}e^{-p}$ up to terms of order $q$; the factor $e^{-p}$ is inserted to make the Fourier integral converge. With $\boldsymbol\xi_n=(L_n^{\mathsf T})^{-1}\mathbf R$ we have $\mathbf q\cdot\mathbf R=\mathbf p\cdot\boldsymbol\xi_n$ and $d^2q=d^2p/|\det L_n|$. The angular integral produces the Bessel function $J_1$:
\begin{equation}
\begin{aligned}
\int d^2p\;e^{i\mathbf p\cdot\boldsymbol\xi}\,e^{i\varphi_{\mathbf p}}e^{-p}
&=2\pi i\,e^{i\varphi_{\boldsymbol\xi}}\int_0^\infty p\,e^{-p}J_1(p\xi)\,dp\\
&=2\pi i\,e^{i\varphi_{\boldsymbol\xi}}\,\frac{\xi}{(1+\xi^2)^{3/2}} .
\end{aligned}
\end{equation}
For large $\xi$ the last fraction tends to $\xi^{-2}$.

Now subtract these singular terms, repeated periodically in $\mathbf k$, from $u$. What remains is a smooth function, whose Fourier coefficients fall faster than any power, plus a piece near each vortex whose derivatives of order $l$ are bounded by a constant times $q^{1-l}$. Split that piece smoothly at $q\sim1/R$. The inner part has size $R^{-1}$ and area $R^{-2}$, so it contributes $O(R^{-3})$. Four integrations by parts bound the outer part by a constant times $R^{-4}\int_{1/R}^\infty q^{-2}\,dq=R^{-3}$. Using $2\pi/A_{\rm BZ}=A_c/2\pi$, we obtain
\begin{equation}
w(\mathbf R)=\frac{iA_c}{2\pi}\sum_n
\frac{e^{i\mathbf k_n\cdot\mathbf R}\,e^{i\varphi_{\boldsymbol\xi_n}}}{|\det L_n|\,\xi_n^2}\,v(\mathbf k_n)+O(R^{-3}).
\label{eq:tail}
\end{equation}

\subsection*{Step 6: the dichotomy}

Equation \eqref{eq:tail} gives $|w|\le\text{const}\times R^{-2}$. The tail of $\langle R^{2s}\rangle$ is then bounded by a multiple of $\int^\infty R^{2s-3}\,dR$, which converges for $s<1$. For $s=1$ the sum up to a radius $R_{\max}$ grows at most as $\ln R_{\max}$.

For a single isotropic vortex, meaning that $L$ is a multiple of an orthogonal matrix, $|\det L|\,\xi^2=R^2$ and
\begin{equation}
|w(\mathbf R)|=\frac{A_c}{2\pi R^2}+O(R^{-3}).
\label{eq:iso}
\end{equation}
Counting $2\pi R\,dR/A_c$ cells per ring gives
\begin{equation}
\sum_{R<R_{\max}}R^2|w(\mathbf R)|^2=\frac{A_c}{2\pi}\ln\frac{R_{\max}}{\sqrt{A_c}}+O(1).
\label{eq:log}
\end{equation}

Under the three premises there are therefore two cases.
\begin{itemize}
\item If $C=0$, an exponentially decaying Wannier set exists.
\item If $C\neq0$, every orthonormal set of lattice translates spanning the band has infinite moments for $s\ge1$, and no power-law bound steeper than $R^{-2}$ is possible. The gauge \eqref{eq:proj} attains $R^{-2}$ and has finite moments for all $s<1$.
\end{itemize}

\subsection*{Numerical illustration: the Haldane model}

Take a model two-dimensional channel on a honeycomb lattice with sites A and B, $\mathbf a_1=a(1,0)$ and $\mathbf a_2=a(1/2,\sqrt3/2)$, so that $A_c=\sqrt3a^2/2$. With first-neighbour hopping $t_1>0$, imaginary second-neighbour hopping of size $t_2>0$ and site energies $\pm\Delta$ with $\Delta\ge0$,
\begin{equation}
\begin{gathered}
H=\begin{pmatrix}d&h\\h^*&-d\end{pmatrix},\qquad
h=t_1\bigl(1+e^{-ik_1}+e^{-ik_2}\bigr),\\
d=\Delta+2t_2\bigl[\sin k_1-\sin k_2+\sin(k_2-k_1)\bigr].
\end{gathered}
\end{equation}
The lower band has energy $-E$, where $E=\sqrt{d^2+|h|^2}$, and projector $P=(1-H/E)/2$. With the B orbital as trial vector, \eqref{eq:proj} becomes
\begin{equation}
u=\frac{1}{\sqrt{2E(E+d)}}\begin{pmatrix}-h\\E+d\end{pmatrix}.
\label{eq:hal}
\end{equation}

A vortex requires $h=0$ and $d<0$. The zeros of $h$ are $K$ and $K'$, at $(k_1,k_2)=\pm(2\pi/3,-2\pi/3)$, where $d=\Delta\pm3\sqrt3\,t_2$. Near $K'$,
\begin{equation}
h=\tfrac{\sqrt3}{2}\,a\,t_1\,e^{i\pi/3}(q_x+iq_y)+O(q^2).
\end{equation}
For $\Delta<3\sqrt3\,t_2$ there is thus one isotropic vortex with $m=1$, and \eqref{eq:wind} gives $C=1$. For $\Delta>3\sqrt3\,t_2$ there is none, so $C=0$ and \eqref{eq:hal} is analytic.

To use the actual site positions $\mathbf r$, place B at $\mathbf R$ and A at $\mathbf R-\boldsymbol\tau$, with $\boldsymbol\tau=(\mathbf a_1+\mathbf a_2)/3$. This replaces $h$ by $e^{i\mathbf k\cdot\boldsymbol\tau}h$ in \eqref{eq:hal}; call the result $\tilde u$. It is invariant under rotation of $\mathbf k$ by $2\pi/3$. The Wannier function is therefore centred on the B site at the origin, and $\langle r^2\rangle$ is its spread.

On the $N\times N$ mesh, $k_1$ and $k_2$ are multiples of $2\pi/N$. We take $N$ not divisible by 3, so that the mesh misses $K'$. Let $\boldsymbol\delta_1,\boldsymbol\delta_2,\boldsymbol\delta_3$ be three shortest mesh steps at mutual angles $2\pi/3$, of length $\delta=4\pi/(\sqrt3\,aN)$, with $\boldsymbol\delta_1$ advancing $k_1$. Define the mesh spread
\begin{equation}
\begin{aligned}
S_N&=\frac{2}{3\delta^2N^2}\sum_{\mathbf k}\sum_{l=1}^3\bigl|\tilde u(\mathbf k+\boldsymbol\delta_l)-\tilde u(\mathbf k)\bigr|^2\\
&=\frac{3a^2}{8\pi^2}\sum_{\mathbf k}\bigl|\tilde u(\mathbf k+\boldsymbol\delta_1)-\tilde u(\mathbf k)\bigr|^2 ,
\end{aligned}
\label{eq:mesh}
\end{equation}
where the second line uses the rotation symmetry. By the discrete Parseval theorem, $S_N$ is the mean of $(8/3\delta^2)\sum_l\sin^2(\boldsymbol\delta_l\cdot\mathbf r/2)$ over the Wannier function of the $N\times N$ supercell. This weight tends to $r^2$ as $\delta\to0$, because $\sum_l(\boldsymbol\delta_l\cdot\mathbf r)^2=\tfrac32\delta^2r^2$.

At distance $q$ from the vortex, the sum over $l$ in \eqref{eq:mesh} equals $3\delta^2/2q^2$, with corrections of order $\delta^2/q$ and $\delta^3/q^3$. The mesh sums of these corrections stay bounded as $N$ grows, as does the contribution of the points next to the vortex. Each mesh point occupies an area $A_{\rm BZ}/N^2$, so for $C=1$
\begin{equation}
S_N=\frac{2\pi}{A_{\rm BZ}}\int_\delta^{1/a}\frac{dq}{q}+O(1)=\frac{A_c}{2\pi}\ln N+O(1).
\label{eq:lnN}
\end{equation}
The coefficient is that of \eqref{eq:log}, namely $A_c/2\pi=\sqrt3\,a^2/4\pi=0.1378\,a^2$.

We assume the model parameter $t_2/t_1=0.2$, which puts the transition at $\Delta/t_1=1.04$, and two assumed site energies, $\Delta/t_1=0$ and $\Delta/t_1=2$. Numerical integration of \eqref{eq:chern} gives $C=1.000$ and $C=0$ respectively. The table lists \eqref{eq:mesh} and the slope $(S_N-S_{N'})/(a^2\ln(N/N'))$, where $N'$ is the mesh size in the preceding row. For $C=0$ it lists \eqref{eq:mesh} on the first three meshes.

\begin{center}
\begin{tabular}{cccc}
\hline
$N$ & $S_N/a^2$, $C=1$ & slope, $C=1$ & $S_N/a^2$, $C=0$\\
\hline
10 & 0.4264 & -- & 0.0456\\
16 & 0.5010 & 0.1586 & 0.0464\\
25 & 0.5673 & 0.1487 & 0.0468\\
40 & 0.6347 & 0.1433 & --\\
64 & 0.7007 & 0.1404 & --\\
\hline
\end{tabular}
\end{center}

For $C=0$ the spread settles towards the finite value $\int d^2k\,|\nabla\tilde u|^2/A_{\rm BZ}=0.0470\,a^2$. For $C=1$ the slope approaches the coefficient 0.1378 of \eqref{eq:lnN}. The tail carries the same coefficient: evaluating \eqref{eq:pair} on the mesh $N=40$ at $\mathbf R=8\,(\mathbf a_1-\mathbf a_2)$ gives $R^2|w_{\rm A}|=0.139\,a^2$ on the A site, against the limit $0.138\,a^2$ of \eqref{eq:iso}. In the model's Chern band, each doubling of a large mesh therefore adds about $0.096\,a^2$ to the spread, which grows without bound.